# Notes: ion charge, cell volume and c/a of an hcp metal line from its Ewald stress

## What is on the desk

The object is a model metal line whose crystal is hexagonal close-packed. I treat the crystal as infinite and periodic. Each cell holds two equal point ions of charge $+Ze$ in a uniform background that makes the cell neutral. I know neither $Z$, nor the cell volume $\Omega$, nor the axial ratio $\gamma=c/a$.

Three numbers are given. They were made for this exercise, in the form in which a calculation would print them, and rounded to one decimal.

| quantity, Ewald part alone | reading | half unit of the last digit |
|---|---|---|
| energy per cell $E$ | −65.9 eV | 0.05 eV |
| stress $\sigma_{xx}=\sigma_{yy}$ | 104.0 GPa | 0.05 GPa |
| stress $\sigma_{zz}$ | 121.9 GPa | 0.05 GPa |

The $z$ axis lies along $c$. The sign convention is $\sigma_{ab}=\Omega^{-1}\,\partial E/\partial\varepsilon_{ab}$, so a positive stress means that the energy rises when the crystal is stretched. The pressure is $P=-(2\sigma_{xx}+\sigma_{zz})/3$.

Three readings and three unknowns: I want to see which combination of readings fixes which unknown, and how far rounding can move each answer.

## The stress I need

With $K=e^2/4\pi\varepsilon_0$ and $\phi(r)=\mathrm{erfc}(\sqrt\eta\,r)/r$, the Ewald energy of ions $Z_i$ in the neutralising background is

$$
\frac{E}{K}=\frac12\sum{}'Z_iZ_j\,\phi(r)+\frac{2\pi}{\Omega}\sum_{\mathbf G\ne0}|S|^2\frac{e^{-G^2/4\eta}}{G^2}-\sqrt{\frac{\eta}{\pi}}\sum_iZ_i^2-\frac{\pi Z_{\rm tot}^2}{2\Omega\eta}.
$$

The first sum runs over the ions $i$ of one cell and all ions $j$ of the crystal; the prime drops $r=0$. The structure factor is $S(\mathbf G)=\sum_i Z_i e^{i\mathbf G\cdot\mathbf r_i}$, and $Z_{\rm tot}=\sum_iZ_i$. By Ewald's identity $E$ does not depend on $\eta$, so I may hold $\eta$ fixed while I strain the crystal.

Now I apply a small symmetric strain, $\mathbf r\to(1+\varepsilon)\mathbf r$, with fractional coordinates held. To first order, with repeated indices summed:

- $r$ changes by $\varepsilon_{ab}r_ar_b/r$;
- $G^2$ changes by $-2\varepsilon_{ab}G_aG_b$;
- $\Omega$ changes by the factor $1+\varepsilon_{aa}$;
- $\mathbf G\cdot\mathbf r$, and therefore $S$, does not change.

The self term $\sqrt{\eta/\pi}\sum Z_i^2$ contains no length that is strained, and it drops out. For the reciprocal term I use

$$
\frac{d}{dG^2}\,\frac{e^{-G^2/4\eta}}{G^2}=-\frac{e^{-G^2/4\eta}}{G^4}\Big(1+\frac{G^2}{4\eta}\Big).
$$

Collecting the pieces gives

$$
\begin{aligned}
\frac{\Omega\sigma_{ab}}{K}={}&\frac{2\pi}{\Omega}\sum_{\mathbf G\neq0}|S|^2\frac{e^{-G^2/4\eta}}{G^2}\left[\frac{2G_aG_b}{G^2}\Big(1+\frac{G^2}{4\eta}\Big)-\delta_{ab}\right]\\
&+\frac12\sum{}'Z_iZ_j\,\phi'(r)\frac{r_ar_b}{r}+\delta_{ab}\frac{\pi Z_{\rm tot}^2}{2\Omega\eta},
\end{aligned}
$$

$$
\phi'(r)=-\frac{\mathrm{erfc}(\sqrt\eta\,r)}{r^2}-2\sqrt{\frac{\eta}{\pi}}\,\frac{e^{-\eta r^2}}{r}.
$$

The last term of the stress is positive because the background term in $E$ is negative and goes as $1/\Omega$.

The trace needs no sum. If every length grows by the factor $\lambda$, the Coulomb energy becomes $E/\lambda$. The derivative at $\lambda=1$ is $\Omega(\sigma_{xx}+\sigma_{yy}+\sigma_{zz})$, hence

$$
\Omega\,(2\sigma_{xx}+\sigma_{zz})=-E .
$$

## Taking the scale out

All lengths can be measured in $a$. I define three pure functions of $\gamma$:

$$
M=-\frac{Ea}{KZ^2},\qquad f_x=\frac{\Omega\sigma_{xx}a}{KZ^2},\qquad f_z=\frac{\Omega\sigma_{zz}a}{KZ^2},\qquad 2f_x+f_z=M .
$$

The volume is $\Omega=\tfrac{\sqrt3}{2}\gamma a^3$. The second ion sits at height $c/2$ above the centre of a triangle of the first layer. I evaluate the sums with $\eta=4/a^2$. As a check I repeated both stress components with $\eta=3/a^2$ and $\eta=5/a^2$; they agree to within one part in $10^8$.

The combination that knows neither $Z$ nor $\Omega$ is

$$
\rho=\frac{\sigma_{zz}-\sigma_{xx}}{2\sigma_{xx}+\sigma_{zz}}=\frac{f_z-f_x}{M}.
$$

Here is what the Ewald sums give along the $c/a$ axis:

| $c/a$ | $M$ | $f_x$ | $f_z$ | $\rho$ |
|---|---|---|---|---|
| 1.6 | 3.2638 | 1.098 | 1.068 | −0.00896 |
| 1.7 | 3.1980 | 1.047 | 1.103 | 0.0175 |
| 1.8 | 3.1338 | 0.9948 | 1.144 | 0.0477 |
| 1.9 | 3.0707 | 0.9403 | 1.190 | 0.0813 |

The anisotropy changes sign between the first two rows. It is a difference of two nearly equal stresses there, so I want a check on $f_z$ that does not use Ewald's splitting.

## A check by layers

A strain along $z$ at fixed $a$ only moves the layers apart. The energy that depends on $c$ has two parts.

**Mean charge.** Each layer, averaged over its plane, is a sheet with $Z/A$ charges per area, $A=\tfrac{\sqrt3}{2}a^2$. Between sheets a distance $c/2$ apart the field falls linearly and changes sign halfway. Its energy per cell is $(\pi/A)\,KZ^2c/6$, which contributes $\pi\gamma/(3\sqrt3)$ to $f_z$.

**Lateral ripple.** The background has no lateral Fourier components. A ripple of in-plane wave vector $\mathbf g$ decays as $e^{-gz}$ away from its layer, which gives per cell

$$
\frac{4\pi KZ^2}{A}\sum_{\mathbf g\ne0}\sum_{n\ge1}\frac{\cos(\mathbf g\cdot\mathbf s_n)}{g}\,e^{-gnc/2},
$$

where $\mathbf s_n$ is the lateral shift between layers $n$ apart. The shortest six $\mathbf g$ have length $4\pi/(\sqrt3a)$; for them the cosine is $-\tfrac12$ for odd $n$ and 1 for even $n$. The next six are longer by $\sqrt3$ and have cosine 1. The six after that are twice as long as the first and again have $-\tfrac12$ for odd $n$.

With $x=2\pi\gamma/\sqrt3$, I differentiate with respect to $\ln c$ and keep the terms down to $e^{-2x}$:

$$
f_z\simeq x\left[\tfrac16+6e^{-x}-12e^{-\sqrt3x}-18e^{-2x}\right].
$$

This reproduces the four Ewald values of $f_z$ to within one part in $10^4$.

The short form also tells me whether the inversion has a single answer. Since $\rho=\tfrac32 f_z/M-\tfrac12$, I look at numerator and denominator separately.

- The derivative of the short form is $\tfrac16-6(x-1)e^{-x}+12(\sqrt3x-1)e^{-\sqrt3x}+18(2x-1)e^{-2x}$. The last two terms are positive, and $(x-1)e^{-x}$ falls for $x>2$. At $c/a=$ 1.6 the one negative term has the size 0.0869, below $\tfrac16$. So $f_z$ rises from there on.
- At fixed $a$, $dM/d\gamma=-f_z/\gamma$, which is negative. So $M$ falls, and it is still positive in the last row.

Within the short form of $f_z$, then, $\rho$ rises throughout the table's range, and one value of $\rho$ belongs to one value of $c/a$.

## Inversion

**Step 1, the axial ratio.** I write $T=2\sigma_{xx}+\sigma_{zz}$. The readings give $T=$ 329.9 GPa and

$$
\rho=(\sigma_{zz}-\sigma_{xx})/T,
$$

which is 0.05426. This lies between the last two rows of the table. Solving $\rho(\gamma)=\rho$ with the Ewald sums gives $\gamma=$ 1.8203.

**Step 2, the volume.** The trace relation gives $\Omega=|E|/T$, which is 32.005 Å³. No lattice sum enters here.

**Step 3, the charge.** I replace $a$ by the volume:

$$
|E|=\frac{KZ^2A_M(\gamma)}{\Omega^{1/3}},\qquad A_M(\gamma)=M(\gamma)\Big(\frac{\sqrt3\,\gamma}{2}\Big)^{1/3}.
$$

At the fitted ratio $A_M=$ 3.6322, and so $Z=$ 2.0001.

The Ewald pressure that goes with these readings is −110.0 GPa. It is negative: ions and background by themselves would contract.

## How rounding carries through

Let $h$ be the half unit of the stress readings and $h_E$ that of the energy. I first ask for worst cases, to first order in the errors.

**Axial ratio.** Differentiating $\rho$ gives

$$
d\rho=\frac{3\,(\sigma_{xx}\,d\sigma_{zz}-\sigma_{zz}\,d\sigma_{xx})}{T^2}=\frac{(1-\rho)\,d\sigma_{zz}-(1+2\rho)\,d\sigma_{xx}}{T}.
$$

A common factor on both stresses leaves $\rho$ unchanged. The worst case has the two readings off in opposite directions. With the slope $\rho'=d\rho/d\ln\gamma$, which a central difference of the Ewald values, with a step of 0.001 in $\ln\gamma$ to either side, gives as 0.595 at the solution,

$$
\frac{\delta\gamma}{\gamma}=\frac{3(\sigma_{xx}+\sigma_{zz})\,h}{T^2\,\rho'} .
$$

This gives $\delta\gamma=$ 9.5 × 10⁻⁴. To test the linear step I shifted $\sigma_{xx}$ down and $\sigma_{zz}$ up by $h$ and solved again; the root moves by 9.5 × 10⁻⁴.

**Volume.** From $\Omega=|E|/T$,

$$
\frac{\delta\Omega}{\Omega}=\frac{h_E}{|E|}+\frac{3h}{T},
$$

so $\delta\Omega=$ 0.039 Å³. The energy reading supplies the larger share.

**Charge.** Here I need the slope of $A_M$. From $d\ln M/d\ln\gamma=-f_z/M$ and $f_z/M=(1+2\rho)/3$,

$$
\frac{d\ln A_M}{d\ln\gamma}=\frac13-\frac{f_z}{M}=-\frac23\,\rho .
$$

Eliminating $\Omega$ leaves $Z^2=|E|^{4/3}T^{-1/3}/(KA_M)$, and therefore

$$
\frac{dZ}{Z}=\frac23\frac{d|E|}{|E|}-\frac16\frac{dT}{T}+\frac{\rho}{3\rho'}\,d\rho .
$$

$T$ and $\rho$ come from the same two readings, so I must not add their errors as if they were separate. I insert $dT=2d\sigma_{xx}+d\sigma_{zz}$ and $d\rho$ from above. For the present values the coefficients of $d\sigma_{xx}$ and $d\sigma_{zz}$ are both negative. The worst case has both stresses off in the same direction, and the magnitudes add up to

$$
\frac{\delta Z}{Z}=\frac23\frac{h_E}{|E|}+\frac hT\left(\frac12+\frac{\rho^2}{\rho'}\right).
$$

This gives $\delta Z=$ 0.0012.

**Independent errors.** If I treat the rounding errors as independent and uniform between $-h$ and $h$, each has variance $h^2/3$. The standard deviation of the axial ratio is then

$$
s_\gamma=\gamma\,\frac{\sqrt3\,h\sqrt{\sigma_{xx}^2+\sigma_{zz}^2}}{T^2\,\rho'},
$$

which is 3.9 × 10⁻⁴, below the worst case as it should be.

## Using the fact that the charge is whole

So far $Z$ was free to be any real number. If the model ions carry a whole number of charges, the interval $Z\pm\delta Z$ contains one candidate, $Z=2$. I fix it. Two unknowns are now left for three readings, and I can drop the least helpful one.

Dividing $|E|=KZ^2A_M/\Omega^{1/3}$ by $\Omega$ gives $T=KZ^2A_M/\Omega^{4/3}$, so

$$
\Omega=\left(\frac{KZ^2A_M(\gamma)}{T}\right)^{3/4}.
$$

The energy reading has gone. The result is $\Omega=$ 32.003 Å³. Its error follows from

$$
\frac{d\Omega}{\Omega}=-\frac34\frac{dT}{T}-\frac{\rho}{2\rho'}\,d\rho .
$$

For the present values both stress coefficients are again negative. Adding their magnitudes gives

$$
\frac{\delta\Omega}{\Omega}=\frac hT\left(\frac94-\frac{3\rho^2}{2\rho'}\right),
$$

or $\delta\Omega=$ 0.011 Å³. The earlier bound was larger by a factor of 3.6.

The energy is now free to act as a test. The stresses with $Z=2$ predict $E=-\Omega T$, which is −65.90 eV. The difference from the reading is smaller than $h_E$, so the three readings are compatible with $Z=2$.

## Result, and the values behind the data

| parameter | inferred | worst-case rounding error |
|---|---|---|
| $Z$, left free | 2.0001 | 0.0012 |
| $c/a$ | 1.8203 | 0.0010 |
| $\Omega$ with $Z=2$ | 32.003 Å³ | 0.011 Å³ |

The readings were made from the assumed model values $Z=$ 2, $c/a=$ 1.82 and $\Omega=$ 32 Å³. Put through the Ewald formulas, these give $\sigma_{xx}=$ 104.022 GPa, $\sigma_{zz}=$ 121.893 GPa and $E=$ −65.898 eV, each within half a unit of its reading. All three inferred values lie within their bounds of the assumed ones.

What I keep from this: the trace of the Ewald stress and the energy together fix the volume, and the ratio $\rho$ of the stress anisotropy to the trace fixes $c/a$ within the table's range. Errors common to both stresses in proportion leave $c/a$ alone, while opposite errors go straight into it, divided by $\rho'$.